SOLUTION KEY: HYDROGEN THROUGH A DIFFERENTIAL PUMPING APERTURE (20 marks)

Question

In an electron-beam mask writer, a plate separates the column (side 1) from the electron gun (side 2). The plate has a round hole of diameter d = 2 mm. Both sides hold H₂ of molecular mass m = 2.016 amu at T = 293 K. The column pressure is p₁ = 0.001 Pa.

Replace the gas by the smallest set of molecular beams that has no mean flow and an isotropic pressure. Find the conductance C of the hole, compare it with that of a Maxwellian gas, and calculate the gun pressure p₂.

Premises and conventions

The plate has zero thickness, so every molecule that reaches the open area A = πd²/4 crosses it. Molecules do not collide near the hole. Those arriving from side j have the velocity distribution and the number density nⱼ of the gas far from the hole on that side. The unit vector x points from side 1 to side 2, and k is the Boltzmann constant. With Ṅ the net number of molecules crossing per second from 1 to 2, the throughput is Q = (p/n)Ṅ, where p/n is the same on both sides. The conductance is defined by Q = C(p₁ − p₂).

(a) The smallest model (5 marks)

Let all molecules have the same speed v. Zero mean flow requires that the beam directions, weighted with their positive populations, add up to zero. Three such directions lie in one plane, and the pressure perpendicular to that plane is then zero. Fewer than three directions span even less. At least four beams are therefore needed.

Four suffice. Give each beam the density n/4 and point the beams to the corners of a regular tetrahedron, one of them along x:

e₀ = (1, 0, 0)
e₁ = (−1/3, 2√2/3, 0)
e₂ = (−1/3, −√2/3, √6/3)
e₃ = (−1/3, −√2/3, −√6/3)

The four vectors add up to zero. The sum of the squares of their components is 4/3 along each axis, and the sums of the mixed products vanish. The pressure is thus the same in all directions:

p = m(n/4)v² · 4/3 = nmv²/3.

(b) Conductance of the model (5 marks)

From side 1, only beam e₀ moves towards the hole. It carries, per unit area and time,

(n₁/4) · v = n₁v/4.

From side 2, the other three beams move towards the hole, each with normal velocity v/3. Together they carry

3 · (n₂/4) · (v/3) = n₂v/4.

The net rate is Ṅ = (Av/4)(n₁ − n₂). Multiplication by p/n = mv²/3 gives

Q = (Av/4)(p₁ − p₂), so C = Av/4.

The density has dropped out of C, so the conductance does not depend on pressure. The factor 1/4 is the share of the molecules in the single forward beam.

The orientation of the beams matters. If the hole's normal bisects the angle between e₀ and e₁, two beams approach from side 1 with normal velocity v/√3 each. The flux is then nv/(2√3), larger than nv/4 by the factor 2/√3 = 1.15.

(c) Comparison with the general statement (5 marks)

In an isotropic gas the direction cosine μ = cos θ to the normal is uniformly distributed between −1 and 1. For molecules of speed v, the one-way flux per unit density is

v ∫₀¹ μ dμ/2 = v/4.

This equals the result of the tetrahedron with one beam along the normal, and it holds for every orientation of the hole. Each speed class contributes in proportion to its own v, so a gas with a distribution of speeds has C = Av̄/4, where v̄ is the mean speed.

For the Maxwell distribution v̄ = √(8kT/(πm)) and the mean of v² is 3kT/m. Hence p = nkT, Q = kTṄ, and

C = Av̄/4 = A√(kT/(2πm)).

At fixed area, C scales as √(T/m).

The four-beam model has one speed, so it cannot match both Maxwellian averages. The choice v = v̄ reproduces C, but gives p = 8nkT/(3π). The choice v = √(3kT/m) reproduces p = nkT, but makes C too large by the factor √(3π/8) = 1.09.

For the H₂ aperture:

Gas | C in L/s | p/(nkT)
Four beams, v = v̄ | 1.38 | 0.849
Four beams, v = √(3kT/m) | 1.50 | 1
Maxwellian gas | 1.38 | 1

(d) Numbers for the electron gun (5 marks)

Check of the premise. For hard spheres of assumed diameter σ = 0.3 nm, the mean free path in the column is

λ = kT/(√2 πσ²p₁) = 10.1 m.

This is more than a thousand times d, which supports the neglect of collisions near the hole in this model.

Conductance. The mean speed is v̄ = 1750 m/s and the area is A = 0.0314 cm². Therefore

C/A = v̄/4 = 43.9 L/s per cm²,
C = 1.38 L/s.

Scaling check. A single-species stand-in for air, with molecules of mass 28.97 amu at the same temperature, has C/A = 11.6 L/s per cm². The value for H₂ is larger by the square root of the mass ratio, 3.79.

Gun pressure. Let the gun be pumped with an assumed effective speed S = 50 L/s, independent of pressure, and let the hole be its only source of gas. In the steady state the pump removes what the hole admits:

C(p₁ − p₂) = Sp₂, so p₂ = p₁C/(C + S).

This gives

p₂ = 2.68 × 10⁻⁵ Pa,
p₂/p₁ = 0.0268,
Q = Sp₂ = 1.34 × 10⁻⁶ Pa m³/s,
Ṅ = Q/(kT) = 3.31 × 10¹⁴ molecules per second.

Since C and S are independent of pressure, doubling p₁ doubles p₂ and leaves their ratio unchanged, as long as the premises hold.

Final result: C = Av̄/4 = A√(kT/(2πm)), with the value 1.38 L/s for this aperture. The tetrahedral gas with v = v̄ and one beam along the hole's normal gives the same conductance.